Averages needed to measure device noise by two-channel cross-correlation

**The situation.** Two voltage amplifiers are connected to the same device, and their outputs are recorded simultaneously. The records are cut into M segments that do not overlap, and each segment is Fourier transformed. At one frequency bin the two amplitudes, referred to the amplifier inputs, are

X₁ = D + N₁,  X₂ = D + N₂.

D comes from the device, N₁ and N₂ from the amplifiers. All three are stationary Gaussian noises of zero mean, independent of one another and from segment to segment. The amplitudes are normalized so that their mean squares are one-sided power densities:

E|D|² = S,  E|N₁|² = a₁S,  E|N₂|² = a₂S.

E denotes the expectation value and a star the complex conjugate. The device noise is estimated by the average C of Re(X₁X₂*) over the M segments. Its uncertainty ε is the standard deviation of C divided by S.

**Part (a).** Show that C is an unbiased estimate of S. Show also that, for white noise, E[D²] = 0 at every bin strictly between zero and the Nyquist frequency, and find E|D|⁴ there.

**Answer.** Multiplying out one product gives

Z = X₁X₂* = |D|² + DN₂* + N₁D* + N₁N₂*.

Each of the last three terms contains an amplifier amplitude to the first power. This amplitude is independent of the other factor and has zero mean, so the term averages to zero. Hence E[Z] = S and E[C] = S for any M. The amplifiers add scatter but no bias.

For the second claim, let the device record in one segment be n real, independent samples x_j of variance σ². Apart from a constant factor, the amplitude at bin k is D = Σ_j x_j exp(−2πijk/n), with j running from 0 to n − 1. Since E[x_j x_l] vanishes for j ≠ l,

E[D²] = σ² Σ_j exp(−4πijk/n).

This geometric sum is zero unless 2k is a multiple of n, which happens only at k = 0 and k = n/2, the zero and Nyquist bins. For coloured noise the result holds approximately if the spectrum is smooth on the scale of the bin spacing and does not fall too steeply. With a 1/f⁴ tail, for example, the jump between the two ends of an untapered segment can dominate the high bins, and E[D²] is then not small compared with E|D|². A 1/f² spectrum whose corner lies below the bin spacing already gives a magnitude of E[D²] about half of E|D|² across the bins.

Write D = u + iv with u and v real. Then E[D²] = E[u²] − E[v²] + 2iE[uv] = 0 means that u and v have equal variance, S/2 each, and are uncorrelated. Being jointly Gaussian, they are also independent. A Gaussian variable of variance s has fourth moment 3s², so

E|D|⁴ = E[u⁴] + E[v⁴] + 2E[u²]E[v²] = 3S²/4 + 3S²/4 + 2S²/4 = 2S².

The same properties hold for N₁ and N₂ with their own powers.

**Part (b).** Find the variances of the real and imaginary parts of Z at an interior bin.

**Answer.** Two second moments are needed. In |Z|² = ZZ*, every product of two different terms of Z contains N₁ or N₂ to the first power and averages to zero. The four squared magnitudes remain:

E|Z|² = E|D|⁴ + E|D|²E|N₂|² + E|N₁|²E|D|² + E|N₁|²E|N₂|²
= S²(2 + a₂ + a₁ + a₁a₂)
= S²[(1 + a₁)(1 + a₂) + 1].

In Z² the square of the first term gives E|D|⁴ = 2S². The squares of the other terms contain N₁² or (N₂*)², which average to zero by part (a). The products of different terms contain an amplifier amplitude to the first power, or its unconjugated or conjugated square, and vanish too. Thus E[Z²] = 2S².

Since Re Z = (Z + Z*)/2 and Im Z = (Z − Z*)/(2i),

(Re Z)² = (|Z|² + Re Z²)/2,  (Im Z)² = (|Z|² − Re Z²)/2.

The mean of Re Z is S and that of Im Z is zero. Therefore

Var(Re Z) = S²[(1 + a₁)(1 + a₂) + 3]/2 − S² = S²[(1 + a₁)(1 + a₂) + 1]/2,

Var(Im Z) = S²[(1 + a₁)(1 + a₂) − 1]/2.

For loud amplifiers the two variances are nearly equal. In that case the scatter of the imaginary part, which has no signal, measures the uncertainty of the real part.

**Part (c).** Each amplifier adds 100 times the device noise power. Show that an uncertainty of ten percent needs about 510000 averages. Discuss quieter amplifiers.

**Answer.** The variance of an average of M independent values is the single variance divided by M. Hence ε² = Var(Re Z)/(MS²), or

M = [(1 + a₁)(1 + a₂) + 1]/(2ε²).

With a₁ = a₂ = 100 and ε = 0.1,

M = (101² + 1)/(2 × 0.01) = 10202/0.02 = 510100.

One segment has a relative variance of 5101. After 5101 segments the standard deviation still equals the signal, and reducing it tenfold takes a hundred times more segments.

Three limits show where the number comes from.

- Two loud amplifiers, a₁ = a₂ = a ≫ 1: M ≈ a²/(2ε²), which is 500000 here. The scatter comes mainly from N₁N₂*, the accidental correlation of the amplifiers.
- One loud and one noiseless amplifier, a₁ = 100 and a₂ = 0: M = (101 + 1)/0.02 = 5100. The cost is now linear in the loud amplifier's power.
- Two noiseless amplifiers: M = 1/ε² = 100. The device noise is itself random, and its power takes this many segments to determine.

Because M is large, the central limit theorem makes C nearly Gaussian, and ten percent is then the half-width of a 68 percent interval. Asking for a 95 percent interval of the same half-width would multiply M by about four.

A simulation with white Gaussian noise in time, 510100 segments of 128 samples and 63 interior bins gave a mean of 1.003 S. The relative scatter among the bins was 0.110. A standard deviation estimated from 63 values has a sampling error of about 9 percent of itself, so this agrees with 0.1. In groups of 5101 segments the relative scatter was 1.008, against the predicted 1, and 69 percent of the group averages lay within one S of the true value.

**Part (d).** How does the result change (i) at the zero and Nyquist bins, (ii) if the magnitude of the averaged cross-spectrum is used, and (iii) if a single channel is used and a known amplifier power subtracted?

**Answer.** (i) Here all amplitudes are real, so E[D⁴] = 3S². The cross terms still vanish, and

Var(Z) = S²(3 + a₁ + a₂ + a₁a₂) − S² = S²[(1 + a₁)(1 + a₂) + 1].

This is twice the interior value. At an interior bin Re(X₁X₂*) is the sum of two independent products, one of the real parts and one of the imaginary parts, each with half the mean and a quarter of the variance found here. Their sum has half the variance. At the zero and Nyquist bins there is only one product. The number of averages doubles to 1020200.

(ii) Let Z̄ be the complex average. Its mean square magnitude contains the variances of both parts:

E|Z̄|² = S² + [Var(Re Z) + Var(Im Z)]/M = S²[1 + (1 + a₁)(1 + a₂)/M].

For a₁ = a₂ = 100 and M = 510100 the excess is 10201/510100, or 2 percent of S². For M = 5101 it is 200 percent. The magnitude therefore shows a false floor when averaging is short, whereas the real part is unbiased at any M.

(iii) The amplitude X₁ is circular with power (1 + a)S. By part (a), E|X₁|⁴ = 2(1 + a)²S², so

Var(|X₁|²) = 2(1 + a)²S² − (1 + a)²S² = (1 + a)²S².

The required number is (1 + a)²/ε² = 10201/0.01 = 1020100, about twice the two-channel value. The more serious demand is on calibration. A relative error δ in the subtracted amplifier power shifts the result by 100δS, so δ = 0.001 already costs ten percent. Cross-correlation needs no such subtraction.

**Part (e).** The device is a silicon n-channel MOSFET at 300 K with zero drain bias. Its SiO₂ gate oxide is 5.0 nm thick, with relative permittivity 3.9. The channel is 100 µm wide and 1 µm long, the mobility is 300 cm²/Vs, and the gate is 1.00 V above threshold. Each amplifier has 100 times the thermal noise power of the channel. Find the noise levels and the measuring time for segments of 10 ms.

**Answer.** The oxide capacitance per area is C_ox = 0.691 µF/cm². Near zero drain bias the mobile charge per area is C_ox V_ov, where V_ov is the gate voltage above threshold. The current is I = Wμ C_ox V_ov dV/dx, and integrating along the channel length L gives

R = L/(Wμ C_ox V_ov) = 0.01/(300 × 0.691×10⁻⁶ × 1.00) Ω ≈ 48.3 Ω.

At zero bias the channel is in thermal equilibrium, and its noise is S = 4kTR. The factor 4 can be confirmed by placing a capacitor C across R. The white noise S is then filtered by 1/[1 + (2πfRC)²], whose integral over positive f is 1/(4RC). The mean square voltage is S/(4RC) = kT/C, so the capacitor stores the mean energy kT/2 required by equipartition. Numerically,

S = 4kTR ≈ 8.00×10⁻¹⁹ V²/Hz,

√S ≈ 0.894 nV/√Hz,  √(100S) ≈ 8.94 nV/√Hz.

A factor of 100 in power is a factor of ten in voltage. The time for one bin, without pauses between segments, is

510100 × 0.010 s = 5101 s = 1.42 h.

The spectrum is white, so neighbouring bins all estimate the same S. With untapered segments they are independent, because the Fourier exponentials of different bins are orthogonal. Bins are spaced by 1/(10 ms) = 100 Hz. Averaging 50 of them, a band of 5 kHz, cuts the time to 5101 s/50 ≈ 102 s. The price is frequency resolution. A tapered window correlates neighbouring bins and makes the gain smaller, about 26 instead of 50 for a Hann window, whatever the amplifier power.

In the simulation, averaging 63 bins reduced the scatter of the 5101-segment groups to 0.140, against the expected 1/√63 = 0.126. With 100 groups the sampling error of this scatter is about 7 percent, so the difference is 1.5 standard errors.

**Part (f).** Each amplifier also sends a noise current of 10 fA/√Hz into the device. Find the resulting bias, and that of a direct correlation between the two voltage noises. Can further averaging remove them?

**Answer.** Let E₁, E₂ be the voltage noises and I₁, I₂ the currents. Both currents flow through R and produce a voltage seen by both channels:

X₁ = D + E₁ + R(I₁ + I₂),  X₂ = D + E₂ + R(I₁ + I₂).

If the two amplifiers are independent of each other, but the voltage and current noise within each may be correlated,

E[X₁X₂*] = S + R²(E|I₁|² + E|I₂|²) + R(E[E₁I₁*] + E[I₂E₂*]).

The second term is 2 × (48.3 Ω)² × (10⁻¹⁴ A/√Hz)² in V²/Hz, or 5.8×10⁻⁷ S. The third is largest when the voltage and current noise of each amplifier are fully coherent and in phase, or in antiphase. Its magnitude is then

2 × 48.3 × 8.94×10⁻⁹ × 10⁻¹⁴ V²/Hz ≈ 8.6×10⁻²¹ V²/Hz ≈ 0.011 S.

It may have either sign. The loud voltage noise makes this term far larger than the squared current noise.

If the voltage noises have a normalized correlation γ, for instance through a shared supply, then E[E₁E₂*] = 100γS. A real γ of 10⁻⁴ gives a bias of 0.01 S, and 10⁻³ gives the whole ten percent. These terms belong to the mean of Z, so no amount of averaging removes them. The formula of part (c) gives the statistical uncertainty alone.

**Part (g).** Compare the model with a real transistor. How do the series resistance and the depth of the electrons change the required averaging, if the amplifiers are left unchanged?

**Answer.** The transistor parameters are rough typical values for a 5 nm oxide, and 8.94 nV/√Hz lies in the range of ordinary low-noise amplifiers. Quieter ones exist and reduce M steeply. The model omits the source and drain series resistance, roughly 200 Ω·µm per side, or 4.0 Ω in total for this width. It also places the electrons exactly at the interface. If their mean depth is about 1 nm in silicon, of relative permittivity 11.7, the oxide is effectively thicker by 1 nm × 3.9/11.7 = 0.33 nm, which raises the channel resistance. Both effects increase the device noise and so lower a. With the amplifier noise held fixed, M becomes about 436000 with the series resistance, 449000 with the electron depth, and 387000 with both, 24 percent below 510100. At a depth of 1 nm the series resistance has the larger effect, but beyond about 1.2 nm the electron depth matters more, and 1 nm is a low value. A self-consistent effective-mass solution of the Schrödinger and Poisson equations for (100) silicon with a hard wall at the oxide, at this electron density of 4.3×10¹² cm⁻², gives a mean depth of about 2.2 nm for a substrate depletion charge of 1.1×10¹² cm⁻². It gives 1.6 to 3.0 nm for depletion charges from 3×10¹² down to 3×10¹¹ cm⁻². With a depth of 2 nm, M becomes about 398000 from the depth alone and 346000 with the series resistance as well, 32 percent below 510100. If the ratio of 100 is instead measured on the complete device, 510100 stands.

Other effects can matter as much. Warming the device by 10 K at fixed resistance lowers M to about 478000. In a real channel the mobility also falls on warming. If it varies as the temperature to the power −1.5, with the gate voltage above threshold unchanged, M drops to about 434000, much as with the series resistance. A polysilicon gate is partly depleted next to the oxide, which raises the channel resistance. At a fixed gate voltage above threshold, a semiclassical estimate with Fermi-Dirac statistics for the gate electrons gives about 12 percent for a gate doping of 2×10¹⁹ cm⁻³ and 4 percent for 2×10²⁰ cm⁻³, if the substrate depletion charge accounts for 0.25 V of the oxide voltage. For 0 to 0.5 V the first figure runs from 10 to 14 percent. An unintended drain voltage of 1 mV produces 1/f noise. The empirical Hooge law, αV²/(N_e f), with a rough α = 10⁻⁴, N_e = 4.3×10⁶ channel electrons and f = 10 kHz, gives 0.003 S. It grows toward low frequency, to 0.03 S at 1 kHz and 0.3 S at the first bin of 100 Hz, where the spectrum is then no longer white. An input capacitance of 30 pF puts the roll-off at 110 MHz, far above the measuring frequency.

With a rough 1.25 V across the oxide, the field is 2.5 MV/cm, well below a breakdown field of roughly 10 MV/cm. A semiclassical estimate of direct tunnelling through the ideal oxide, with a barrier of 3.1 eV, an electron mass in the oxide of 0.42 free-electron masses and an assumed 10¹⁴ escape attempts per second for each electron, gives a gate current near 10⁻²¹ A. The value is very sensitive to the mass: 0.50 instead of 0.42 lowers it about a hundredfold. The shot noise is negligible in either case. This estimate omits leakage through defects, which can be much larger in a stressed oxide. If the full shot noise 2qI_g of a gate current I_g flows through R, it adds 2qI_g R². This reaches 0.001 S only when I_g is about 1 µA.

The numerical output below lists the main values used here.

Values computed for the example and the checks

```
Amplifier/device power ratio: 100
Target relative standard deviation: 0.10
One-segment variance, real part: 5101.0 S^2
One-segment variance, imaginary part: 5100.0 S^2
Averages needed, interior bin: 510100
Averages needed, no amplifier noise: 100
Averages needed, zero or Nyquist bin: 1020200
Averages needed, one channel, subtraction: 1020100
Simulation: segments 510100, interior bins 63
Simulation: mean cross-spectrum 1.0031 S
Simulation: relative sd, all segments 0.1098
Simulation: relative sd, 5101 segments 1.0082
Simulation: same, zero and Nyquist bins 1.4000
Simulation: same, mean of 63 bins 0.1398
Simulation: fraction within one sd 0.6878
Temperature: 300 K
Oxide thickness: 5.0 nm
Channel width: 100 um
Channel length: 1 um
Mobility: 300 cm2/Vs
Gate overdrive: 1.00 V
Oxide capacitance: 0.691 uF/cm2
Channel resistance: 48.27 ohm
Device noise power density: 7.996e-19 V^2/Hz
Device noise voltage: 0.894 nV/sqrt(Hz)
Amplifier noise voltage: 8.94 nV/sqrt(Hz)
Analysis frequency: 10 kHz
Segment length: 10 ms
Bin spacing: 100 Hz
Time for one bin: 5101 s = 1.42 h
Time with 50 bins averaged: 102 s
Series resistance, both sides: 4.00 ohm
Centroid, added oxide equivalent: 0.333 nm
M with series resistance: 435731
M with inversion centroid: 448928
M with both: 387172
M at 10 K higher temperature: 478040
Amplifier current noise: 10 fA/sqrt(Hz)
Bias from current noise power: 5.83e-07 S
Bias, full voltage-current coherence: 0.0108 S
Amplifier coherence giving 0.01 S bias: 1.0e-04
Hooge parameter: 1e-04; drain offset: 1 mV
Channel electrons: 4.311e+06
1/f noise from drain offset: 2.90e-03 S
Oxide barrier: 3.1 eV; mass: 0.42 m_e
Oxide voltage: 1.25 V; attempt rate: 1e+14 1/s
Oxide field: 2.50 MV/cm
Gate tunnelling current: 1.6e-21 A
Gate shot noise across channel: 1.5e-18 S
Input capacitance: 30 pF; pole: 110 MHz
Relative roll-off at analysis frequency: 8.3e-09
```
